# Electron sheet density that offsets the fault energy in 4H-SiC

## The decision in a calculation

Suppose that an electronic-structure calculation has supplied two numbers for a stacking fault in 4H-SiC: its structural energy per area, $\gamma_0$, and the depth $E_b$ of the electron subband that it binds below the conduction edge. One must decide whether the trapped density that pays for the fault may be taken as $\gamma_0/E_b$, or whether the carriers and their electrostatics must be solved as well. The ratio credits every electron with the full well depth. In the example below it gives a density about 31% lower than the full model does.

The reason is that trapping charges the fault. Electrons leave the surrounding n-type crystal, expose its donors and raise the electron energy at the fault. They also exchange a three-dimensional gas for a two-dimensional one. Both changes enter the free energy that competes with $\gamma_0$.

## Model and conventions

The fault is the plane $z=0$ in an unbounded crystal with uniform, fully ionised donor density $N$ at temperature $T$. The trapped electrons, $\sigma$ per area, form a thin sheet in one parabolic subband. The other electrons have density $n(z)$ and obey Boltzmann statistics. Donor charge is smeared out, electrostatics is treated in mean field, and holes are absent.

The bulk conduction edge is the zero of energy, $\mu$ is the Fermi level, $e>0$ is the elementary charge and $\varepsilon$ is the permittivity. An electron has potential energy $u=-e\phi$, where $\phi$ is the electric potential, and $u\to0$ far away. At the fault $u=u_0$, so the subband bottom is at $u_0-E_b$.

With bulk band density $N_c$, the electron free energy per volume is

$$f_3(n)=kT\left[n\ln(n/N_c)-n\right],\qquad \mu=kT\ln(N/N_c).$$

Let $f_2(\sigma)$ be the free energy per area of the sheet, measured from the subband bottom. The excess grand potential per area, compared with the fault-free crystal, is

$$\Omega=\gamma_0+f_2(\sigma)-(E_b+\mu)\sigma+\int\left[f_3(n)-\mu n+NkT\right]dz+\int\frac{\varepsilon F^2}{2}\,dz .$$

The term $NkT$ subtracts the bulk reference, because $f_3(N)-\mu N=-NkT$. Neutrality requires $\sigma=\int(N-n)\,dz$. The minimum of $\Omega$ is the effective fault energy $\gamma_{\rm eff}$. A negative value means that expansion of the fault lowers the free energy; whether the bounding dislocations can move is a separate question.

## Equilibrium of sheet and bulk

The charge density is $\rho=e(N-n)-e\sigma\delta(z)$. A small change of charge alters the field energy by $\int\phi\,\delta\rho\,dz$, which equals $\int u\,\delta n\,dz+u_0\,\delta\sigma$. Stationarity of $\Omega$ therefore gives

$$kT\ln(n/N_c)-\mu+u=0\quad\Rightarrow\quad n=Ne^{-u/kT},$$

$$f_2'(\sigma)=\mu+E_b-u_0\equiv kT\eta .$$

In two dimensions the density of states per area is constant, $D=gm/(2\pi\hbar^2)$, where $g$ counts spins and valleys and $m$ is the geometric mean of the in-plane masses. Integrating the Fermi function over energy gives

$$\sigma=D\int_0^\infty\frac{dE}{e^{E/kT-\eta}+1}=DkT\ln(1+e^\eta).$$

The sheet pressure, a force per length, is $\Pi=\sigma kT\eta-f_2$. Since $df_2=kT\eta\,d\sigma$, it obeys $d\Pi=\sigma\,d(kT\eta)$ at fixed $T$.

## Band bending from a given sheet density

Away from the sheet, Poisson's equation $\phi''=-\rho/\varepsilon$ becomes

$$u''=\frac{e^2N}{\varepsilon}\left(1-e^{-u/kT}\right).$$

Multiply by $u'$. The left side is then the derivative of $u'^2/2$. Integrating inward from infinity, where $u=u'=0$, gives

$$\frac{u'^2}{2}=\frac{e^2N}{\varepsilon}\left[u-kT(1-e^{-u/kT})\right].$$

Because $|F|=|u'|/e$, this is the same as

$$\frac{\varepsilon F^2}{2}=N\left[u-kT(1-e^{-u/kT})\right].$$

By symmetry, each side of the sheet receives half of its flux. Gauss's law gives $2\varepsilon|F(0^+)|=e\sigma$, and hence

$$\sigma=\frac1e\sqrt{8\varepsilon N\left[u_0-kT(1-e^{-u_0/kT})\right]}. \tag{1}$$

Together with the subband filling, this determines $u_0$ and $\sigma$ for a given depth, doping and temperature.

## The free energy gained by trapping

Vary the depth $E_b$ at fixed $N$ and $T$. The densities respond, but $\Omega$ is stationary against that response, so only the explicit dependence remains:

$$\frac{d\gamma_{\rm eff}}{dE_b}=-\sigma .$$

Start from $E_b\to-\infty$, where the sheet is empty and $\gamma_{\rm eff}=\gamma_0$. The equilibrium condition gives $dE_b=d(kT\eta)+du_0$, so that

$$\gamma_{\rm eff}=\gamma_0-\int\sigma\,d(kT\eta)-\int_0^{u_0}\sigma(u)\,du .$$

The first integral is $\Pi$. In the second, $\sigma(u)=2\varepsilon|u'|/e^2$, where the slope depends on the local bending $u$ alone. On one side of the fault $|u'|\,du$ becomes $u'^2\,dz$, and therefore

$$\int_0^{u_0}\sigma(u)\,du=\frac{2\varepsilon}{e^2}\int_0^\infty u'^2\,dz=\int_{-\infty}^{\infty}\varepsilon F^2\,dz .$$

The result, within the stated model, is

$$\boxed{\gamma_{\rm eff}=\gamma_0-\Pi(\sigma,T)-\int\varepsilon F^2\,dz} \tag{2}$$

The field term is twice the field energy and has a minus sign, although field energy itself is a cost. Direct substitution shows why. At equilibrium the sheet contributes $f_2-(E_b+\mu)\sigma=-\Pi-\sigma u_0$. The bulk integrand is

$$f_3-\mu n+NkT=kT(N-n)-un=u(N-n)-\frac{\varepsilon F^2}{2},$$

where the last step uses the first integral in the form $\varepsilon F^2/2=Nu-kT(N-n)$. Adding the field energy leaves $\int u(N-n)\,dz$. Poisson's equation and integration by parts on each side turn this into

$$\frac{2\varepsilon}{e^2}\left[u_0|u'(0^+)|-\int_0^\infty u'^2dz\right]=\sigma u_0-\int\varepsilon F^2dz .$$

The terms $\sigma u_0$ cancel, and (2) follows again. The minus sign belongs to the total after equilibrium has been imposed: a strong field can be sustained if the well is deep enough to pay for it.

## The offset condition

Trapping offsets the structural energy when

$$\gamma_0=\Pi(\sigma^*,T)+\int\varepsilon F^2\,dz . \tag{3}$$

At fixed $N$ and $T$, both terms on the right rise continuously from zero without limit as $\sigma$ increases, so there is one root. The depth does not appear in (3). It decides whether equilibrium trapping reaches $\sigma^*$; the required depth is

$$E_b=u_0+kT\eta-\mu .$$

If instead the depth is given, this relation and (3) fix the threshold doping and $\sigma^*$ together.

### Strong depletion

When $u_0\gg kT$, the crystal is nearly empty of electrons out to $w=\sigma/(2N)$ on each side. There $|u'|=e^2N(w-|z|)/\varepsilon$, and the field energy is

$$2\int_0^w\frac{e^2N^2}{2\varepsilon}(w-z)^2dz=\frac{e^2N^2w^3}{3\varepsilon}=\frac{e^2\sigma^3}{24\varepsilon N}.$$

Emptying a total width $2w$ costs $NkT\cdot2w=kT\sigma$ in the bulk term. Thus

$$\Omega\approx\gamma_0+f_2-(E_b+\mu-kT)\sigma+\frac{e^2\sigma^3}{24\varepsilon N}.$$

Stationarity gives $E_b+\mu-kT=kT\eta+e^2\sigma^2/(8\varepsilon N)$. On substitution, the electrostatic coefficient becomes $1/24-1/8=-1/12$, and

$$\gamma_0\approx\Pi(\sigma^*,T)+\frac{e^2\sigma^{*3}}{12\varepsilon N}. \tag{4}$$

For a dilute sheet, $\sigma\ll DkT$, the pressure is $\Pi\approx\sigma kT$. For a cold, degenerate sheet, $\Pi=\sigma^2/(2D)$. A cold bulk gas is not a Boltzmann gas, but in the depletion approximation its pressure $P$ adds $P\sigma/N$ to $\Omega$. This is linear in $\sigma$, so it changes the required depth and leaves (4) intact.

### Weak bending

When $u_0\ll kT$, expand the bracket in (1) to $u_0^2/(2kT)$. With the Debye length $\lambda=\sqrt{\varepsilon kT/(e^2N)}$, this gives $\sigma=2\varepsilon u_0/(e^2\lambda)$. Integrating this linear relation over $u$ yields

$$\int\varepsilon F^2dz=\frac{\sigma u_0}{2}=\frac{e^2\lambda\sigma^2}{4\varepsilon}.$$

This limit requires $\sigma\ll2N\lambda$. The cubic law must not be used there, because no depleted layer has formed.

## A double Shockley fault at 1300 K

The rough typical inputs are $\gamma_0=15$ mJ/m², or 0.0936 eV/nm², $E_b=0.60$ eV and relative permittivity 10. Three conduction valleys and two spins give $g=6$. The mean in-plane mass is 0.424 electron masses, so $D=5.314$ eV⁻¹ nm⁻². At 1300 K, $kT=0.1120$ eV, and $e^2/\varepsilon=1.8095$ eV nm.

Solving for doping and sheet density together gives

$$N=3.04\times10^{19}\ \mathrm{cm^{-3}},\qquad \sigma^*=2.28\times10^{13}\ \mathrm{cm^{-2}}=0.2275\ \mathrm{nm^{-2}}.$$

The solution can be followed by hand. The bulk band density is $1.654\times10^{20}$ cm⁻³, so

$$\mu=0.1120\ln(0.3039/1.654)=-0.190\ \mathrm{eV}.$$

The bending is $u_0=0.496$ eV. Hence $kT\eta=-0.190+0.600-0.496=-0.086$ eV and $\eta=-0.765$. The subband then holds

$$\sigma=5.314\times0.1120\times\ln(1+e^{-0.765})=0.2275\ \mathrm{nm^{-2}}.$$

In (1) the bracket is 0.3852 eV, and the donors sustain

$$\sigma=\sqrt{8\times0.03039\times0.3852/1.8095}=0.2275\ \mathrm{nm^{-2}}.$$

The two densities agree. The gas pressure supplies 0.0280 eV/nm² and the field term 0.0656 eV/nm², which add to $\gamma_0$.

As a test of (2), the original functional was minimised numerically over the electron profile, without the first integral or the theorem. At this doping and depth its minimum differed from zero by 0.003% of $\gamma_0$, and its sheet density was $2.275\times10^{13}$ cm⁻². The depth derivative of the minimum, with its sign reversed, gave the same density to the four printed figures.

## Where the well depth goes

The net gain per trapped electron is $\gamma_0/\sigma^*=0.412$ eV, not 0.600 eV. The functional accounts for the difference:

- The free energy per electron is $\mu-kT=-0.302$ eV in the undisturbed bulk gas. In the sheet it is $kT\eta-\Pi/\sigma=-0.209$ eV. The transfer costs 0.093 eV.
- The field energy is half the field term, or $0.0656/(2\times0.2275)=0.144$ eV per electron.
- Depletion is incomplete. The contribution $-\int un\,dz$ in the bulk term returns the remaining 0.049 eV.

Thus $0.600-0.093-0.144+0.049=0.412$ eV. The simple ratio $\gamma_0/E_b$ gives $1.56\times10^{13}$ cm⁻².

The depletion formula (4) gives $2.35\times10^{13}$ cm⁻², about 3% above the full model at the same doping. Differentiating (1) gives $du/d\sigma=e^2\sigma/[4\varepsilon N(1-e^{-u/kT})]$, whereas (4) uses the smaller slope $e^2\sigma/(4\varepsilon N)$. At a given $\sigma$ the field term $\int\sigma\,du$ is therefore smaller in (4), so a larger density is needed. The cold cubic law at this doping gives $2.60\times10^{13}$ cm⁻², because the sheet has lost its thermal pressure.

## Doping and depth

At 1300 K and with $\gamma_0$ held fixed, the offset density and the depth needed to reach it are:

| $N$ (cm⁻³) | $\sigma^*$ (cm⁻²) | Depth (eV) |
|---|---:|---:|
| $1\times10^{19}$ | $1.66\times10^{13}$ | 0.92 |
| $3\times10^{19}$ | $2.27\times10^{13}$ | 0.60 |
| $1\times10^{20}$ | $3.06\times10^{13}$ | 0.33 |

Heavier doping raises the required density but lowers the required depth. The donors compensating a given sheet lie closer to it, so the bending is smaller; the bulk Fermi level is also higher. The last row strains the Boltzmann assumption, since $N/N_c\approx0.6$.

A well of depth 0.25 eV, roughly that of a single Shockley fault, was evaluated at the threshold doping of the deeper well, with the same $\gamma_0$ and temperature. Its effective energy is 10.1 mJ/m². Trapping pays about one third of its structural cost.

## How far the threshold can be trusted

The following changes refer to the threshold doping at fixed depth and temperature, unless another quantity is named.

The rough inputs matter at least as much as the neglected effects. A structural energy of 10 or 20 mJ/m² instead of 15 gives a threshold of $1.6\times10^{19}$ or $4.8\times10^{19}$ cm⁻³. A depth of 0.55 or 0.65 eV gives $3.7\times10^{19}$ or $2.5\times10^{19}$ cm⁻³. The sheet was given the basal mass of bulk 4H-SiC; a mass of 0.36 instead gives $3.3\times10^{19}$ cm⁻³.

If the well is very narrow, the spread of its bound state lowers the effective energy by about 8% of $\gamma_0$ (7.6% to first order in a sharp depletion field). A well about 1.5 nm wide, closer to a real double fault, spreads the charge further and lowers it by about 13%. A classical estimate of exchange within a sheet of zero thickness lowers the energy by 4.7%, or 3.7% with the narrow-well spread; it leaves out the exchange energy, about 1%, that electrons lose on leaving the bulk. Simply added, the figures 7.6% and 4.7% move the threshold to $2.5\times10^{19}$ cm⁻³. Correlation is not included in that figure and is larger than exchange: a random-phase estimate gives a gain of about 11% of $\gamma_0$ in the narrow-well sheet and a loss of about 6% from the bulk. An isolated donor level 80 meV below the conduction edge would leave some donors neutral. With level degeneracy 6 it moves the uncorrected threshold to $5.1\times10^{19}$ cm⁻³, and with degeneracy 2 to $3.9\times10^{19}$ cm⁻³. At such doping the donors are not isolated, so this figure indicates sensitivity, not a correction to apply.

A second conduction minimum 0.12 eV above the first, if it has the same band density, lowers the bulk Fermi level by 33 meV. If the sheet is left unchanged, this demands 33 meV more depth. The slopes of $\ln N$ against depth between rows of the table convert that into a threshold roughly 12–16% higher.

The assumption of smeared donors is not secure here. The depleted layer is 3.7 nm wide on each side, while the mean donor spacing is 3.2 nm. In the undisturbed bulk, a screened estimate of the random potential is 0.075 eV, not small beside $kT$. Its value at the fault and its effect on the threshold have not been calculated. Spontaneous polarisation may add a potential step of about 0.17 eV across the fault. At fixed mean bending this changes the sheet density by about 0.5%, but that figure does not bound its effect on the fault energy.

Heavily nitrogen-doped 4H-SiC, with doping of order $10^{19}$ cm⁻³, is known to develop double Shockley faults during anneals near 1000 °C and above. The example lies in that regime, and its threshold has the right order of magnitude. The model threshold depends only weakly on temperature, from $2.7\times10^{19}$ cm⁻³ at 900 K to $3.6\times10^{19}$ cm⁻³ at 2100 K with the other inputs fixed, so it does not account for the anneal temperature. With rough inputs this is a consistency check, not a prediction of the onset. Real crystals break the assumption of fully ionised, smeared donors; the ionisation part alone moved the threshold by 27% to 68% in the estimates above, depending on the level degeneracy assumed. The expansion of single Shockley faults in forward-biased bipolar devices is a different case: injected holes help to neutralise the sheet, and electrons and holes have separate Fermi levels. Equation (3) with donor charge alone should not be used there.

For an equilibrium anneal of n-type material, the calculation should therefore solve (3) together with the depth condition. Formula (4) is adequate for a first estimate of $\sigma^*$ at given doping when $u_0$ is several $kT$ and the bulk electrons are not strongly degenerate; it is 2–6% high over the table. The threshold doping is more sensitive: the depletion equations place it about 14% too high in the example. The numerical output below lists the remaining inputs and estimates.

## Numbers as computed

```
Input structural energy: 15.0 mJ/m2 = 0.0936 eV/nm2
Input depths, deep and shallow: 0.60, 0.25 eV
Input temperature: 1300 K; kT = 0.1120 eV
Input relative permittivity: 10.0
Input masses a, b, c: 0.58, 0.31, 0.33 m_e; g = 6
Basal mean mass: 0.424 m_e; bulk mean mass: 0.390 m_e
e^2/eps: 1.8095 eV nm
Subband density of states: 5.314 1/(eV nm2)
Bulk band density: 1.654e+20 cm^-3
Threshold doping: 3.039e+19 cm^-3
Offset sheet density: 2.275e+13 cm^-2 = 0.2275 nm^-2
Bulk Fermi level from conduction edge: -0.1898 eV
Band bending at fault: 0.4959 eV
Reduced subband Fermi level eta: -0.7649
Trapped level from bulk conduction edge: -0.1041 eV
Gas pressure term: 0.02802 eV/nm2
Field stress term: 0.06560 eV/nm2
Net gain per trapped electron: 0.4116 eV
Naive density gamma0/depth: 1.560e+13 cm^-2
Depletion-formula density: 2.352e+13 cm^-2
Cold cubic-law density, same doping: 2.600e+13 cm^-2
Direct minimum plus gamma0: 0.003 % of gamma0
Direct sheet density: 2.275e+13 cm^-2
Minus depth derivative, direct: 2.275e+13 cm^-2
Shallow well, effective energy: 10.09 mJ/m2
Doping 1e+19 cm^-3: offset density 1.663e+13 cm^-2, depth needed 0.925 eV
Doping 3e+19 cm^-3: offset density 2.267e+13 cm^-2, depth needed 0.603 eV
Doping 1e+20 cm^-3: offset density 3.064e+13 cm^-2, depth needed 0.330 eV
Field beside sheet: 2.06 MV/cm
Depletion width per side: 3.74 nm; Debye length: 1.43 nm
Mean donor spacing: 3.20 nm
Random donor potential, rms estimate: 0.075 eV
Sheet thickness effect: -7.6 % of gamma0
Exchange, classical estimate: -4.7 % of gamma0
Threshold with thickness and exchange: 2.464e+19 cm^-3
Threshold with 80 meV donor level: 3.855e+19 cm^-3
Fermi-level shift, bulk degeneracy: 7.3 meV
Fermi-level shift, second minimum at 0.12 eV: -33.0 meV
Continuum correction to well occupation: -0.29 %
Polarisation input: 0.01 C/m2 over 1.5 nm
Polarisation step: 0.169 eV; sheet change at fixed mean bending: -0.54 %
Hole density for 2.9 eV gap, equal band densities: 5.2e+09 cm^-3
```
